# Freeze-out and the neutrality solver: what changes the convergence?

**Question.** A device simulator solves neutrality in an n-type model semiconductor at 4 K. How does convergence respond if (a) the temperature rises to 8 K, (b) the donor density rises from 10¹⁵ to 10¹⁷ cm⁻³, (c) the donor binding energy falls from an assumed 45 meV to an assumed 40 meV, or (d) the fixed-point map is mixed with weight 1/2? Each change is made alone.

**Premises.** Nondegenerate electrons, one donor level, no acceptors, holes omitted. Assumed: density-of-states mass 1 $m_e$, donor degeneracy $g=$ 2. $E_d>0$ is measured down from the band edge.

$$N_d^+(n)=\frac{N_d n_1}{n+n_1},\quad n_1=\frac{N_c}{g}e^{-E_d/k_BT},\quad N_c=2\left(\frac{m^*k_BT}{2\pi\hbar^2}\right)^{3/2}$$

## Result used

**Fixed point**, $n\to N_d^+(n)$. Let $f=N_d^+/N_d=n_1/(n+n_1)$ at the root.

- Slope: $-N_dn_1/(n+n_1)^2=-n/(n+n_1)=-(1-f)$. Each step removes a fraction $f$ of the linear error and flips its sign.
- Mixing, $n\to(1-w)n+wN_d^+(n)$: slope $1-w(2-f)$, zero at $w=1/(2-f)$.
- Neutrality, $n=fN_d$, gives $f^2N_d/n_1=1-f$, so
$$f=\frac{2}{1+\sqrt{1+4N_d/n_1}}\simeq\sqrt{n_1/N_d}\quad(f\ll1).$$

**Newton**, on $h(n)=n-\sum_i N_in_{1i}/(n+n_{1i})$, for any number of donor levels.

- $h'>0$, $h''<0$, $h(0)<0$. The tangent lies above $h$, so its zero cannot pass the root. From $n=0$ the iterates rise monotonically; their limit satisfies $h=0$.
- One level, with $y=n/n_1$, $a=N_d/n_1$:
$$y_{k+1}=\frac{a(1+2y_k)}{(1+y_k)^2+a}<1+2y_k .$$
Hence $1+y_k<2^k$ for $k\ge1$. At the root $1+y=1/f$, so reaching half the root takes more than
$$L=\log_2\frac{1+f}{2f}$$
steps.

Small $f$ slows both methods: the fixed point through $f$, Newton through $\log_2(1/f)$.

## Reasoning first

For $f\ll1$, multiplying $f$ by $r$ lowers $L$ by $\log_2 r$.

- **(a) Warmer:** $n_1$ rises, so both improve. $r\simeq(T'/T)^{3/4}\exp\left[\frac{E_d}{2k_B}\left(\frac1T-\frac1{T'}\right)\right]=$ 2.51 × 10¹⁴.
- **(b) More donors:** $f$ falls, so both worsen. $r\simeq\sqrt{N_d/N_d'}=$ 0.100.
- **(c) Shallower donor:** $n_1$ rises, so both improve. $r\simeq\exp[(E_d-E_d')/2k_BT]=$ 1410.
- **(d) Mixing:** $f$ and Newton are untouched. The ideal weight tends to 1/2 as $f\to0$, so the linear error nearly cancels.

## Then calculation

Values from the full formula for $f$:

| Case | $f$ | $f'/f$ | Newton bound $L$ |
|---|---|---|---|
| start | 1.97 × 10⁻²⁸ | 1 | 91.0 |
| (a) | 4.95 × 10⁻¹⁴ | 2.51 × 10¹⁴ | 43.2 |
| (b) | 1.97 × 10⁻²⁹ | 0.100 | 94.4 |
| (c) | 2.78 × 10⁻²⁵ | 1410 | 80.6 |

**(d)** The slope changes from $-(1-f)$ to $1-(2-f)/2=f/2=$ 9.84 × 10⁻²⁹. Near the root, the stalled alternation becomes an almost complete removal of the linear error in one step.

**Answer.** Warming and a shallower level speed up both methods; heavier doping slows both. The fixed-point gain per step scales with $r$, while the Newton bound shifts by $-\log_2 r$. Mixing removes the fixed-point stall without changing the physical parameters.